# Franz-Keldysh oscillation positions and the field at a semiconductor contact: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Franz-Keldysh extrema above an allowed three-dimensional M0 gap:
#   (E_n-Eg)^(3/2) = (3 pi/4) (e hbar F/sqrt(2 mu)) (n-1/2+psi/pi).
# F: field; mu: reduced mass; psi: constant optical phase; n: extremum index.
# theta below means the electro-optic energy (e^2 hbar^2 F^2/(2 mu))^(1/3).
# Internal units: eV, nm, V/nm; masses are in free-electron masses.
# Material parameters are rough values for a metal/undoped GaAs/n+ GaAs contact.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, bi_zeros, erfc

pi = np.pi
kinetic = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
hbar_c = sc.hbar * sc.c / sc.e * 1e9
gap, gamma, field, thickness = 1.42, 0.010, 0.009, 80.0
m_e, m_hh, m_lh = 0.067, 0.35, 0.09
mu = 1 / (1 / m_e + 1 / m_hh)
mu_lh = 1 / (1 / m_e + 1 / m_lh)
alpha, refractive, eps_r = 0.6, 3.6, 12.9


def electro_energy(f, mass=mu):
    return (kinetic / mass * f**2) ** (1 / 3)


def field_function(w):
    a, ap, b, bp = airy(-w)
    return ap * (bp + 1j * ap) + w * a * (b + 1j * a)


def change_function(w):
    w = np.asarray(w, dtype=complex)
    return field_function(w) - 1j * np.sqrt(w) / pi


def extrema(x, y):
    dy = np.diff(y)
    i = np.where(dy[:-1] * dy[1:] < 0)[0] + 1
    shift = 0.5 * (y[i-1] - y[i+1]) / (y[i-1] - 2*y[i] + y[i+1])
    return x[i] + shift * (x[1] - x[0])


# Contact density from diagonalization, at two fields, against Airy formula.
theta = electro_energy(field)
step = 0.08
z = step * np.arange(-8000, 1251)
nodes, weights = np.polynomial.hermite.hermgauss(60)
density_errors, oscillation_sizes = [], []
for f in (field, 2 * field):
    th = electro_energy(f)
    hop = kinetic / mu / step**2
    values, vectors = eigh_tridiagonal(
        2 * hop + f * z, -hop * np.ones(len(z) - 1),
        select="v", select_range=(-8 * th, 10.5 * th))
    contact = vectors[8000]**2 / step
    energies = np.linspace(1.3 * th, 0.30, 50)
    sigma = 0.3 * th
    summed = np.array([np.sum(contact * 0.5 * erfc(
        (values - e) / (np.sqrt(2) * sigma))) for e in energies])
    x = energies / th
    samples = x[:, None] + np.sqrt(2) * 0.3 * nodes
    formula = field_function(samples + 0j).imag @ weights / np.sqrt(pi)
    density_errors.append(np.max(abs(summed * th / f - formula)))
    oscillation_sizes.append(np.max(abs(formula - np.sqrt(x) / pi)))
    assert density_errors[-1] < 0.05 * oscillation_sizes[-1]

# Causal partner from a principal-value integral.
kk_errors = []
for x0 in (1.0, 2.5, 4.0):
    h = 0.004
    offset = (np.arange(-int((x0+12)/h), int((400-x0)/h)) + 0.5) * h
    absorption = change_function(x0 + offset).imag
    transformed = h / pi * np.sum(absorption / offset)
    kk_errors.append(abs(transformed - change_function(x0).real))
assert max(kk_errors) < 5e-4

# Exact extrema, asymptotic positions, and first index correction.
x_grid = np.arange(0.7, 8.0, 0.001)
changes = change_function(x_grid)
real_positions = extrema(x_grid, changes.real)
imag_positions = extrema(x_grid, changes.imag)
zeros = np.sort(np.r_[-ai_zeros(12)[0], -bi_zeros(12)[0]])
assert np.max(abs(real_positions - zeros[:len(real_positions)])) < 2e-5
for positions, offset in ((real_positions, 0.5), (imag_positions, 0.0)):
    n = np.arange(1, len(positions) + 1)
    index_error = 4 * positions**1.5 / (3 * pi) - (n - offset)
    predicted = 5 / (18 * pi**2 * (n - offset))
    assert np.max(abs(index_error[3:] / predicted[3:] - 1)) < 0.15
w_test = 8 + 0.2j
asymptotic = -1j * np.exp(4j * w_test**1.5 / 3) / (4 * pi * w_test)
asymptotic_error = abs(asymptotic / change_function(w_test) - 1)
assert asymptotic_error < 0.1

# Synthetic spectra and indexed-slope inversion.
energy = np.arange(gap + 1.7 * theta, gap + 7.1 * theta, 5e-5)


def spectrum(f, mass=mu, weight=1.0):
    th = electro_energy(f, mass)
    w = (energy - gap + 1j * gamma) / th
    return weight * mass**1.5 * np.sqrt(th) * change_function(w) / energy**2


def recover(positions, assumed_gap=gap, assumed_mass=mu):
    n = np.arange(2, len(positions) + 2)
    slope, intercept = np.polyfit(n, (positions - assumed_gap)**1.5, 1)
    f = 4 * slope / (3 * pi) * np.sqrt(assumed_mass / kinetic)
    return f, slope, -intercept / slope


heavy = spectrum(field)
found = extrema(energy, heavy.real)
assert len(found) == 7
recovered, slope, index_offset = recover(found)
assert abs(recovered / field - 1) < 0.01
phase_field = recover(extrema(
    energy, (np.exp(-0.7j) * heavy).real))[0]
assert abs(phase_field / field - 1) < 0.015


def percent(f):
    return 100 * (f / field - 1)


mixed = heavy + spectrum(field, mu_lh, 1 / 3)
mixed_field = recover(extrema(energy, mixed.real))[0]
round_phase = 2 * refractive * energy * thickness / hbar_c
back_positions = extrema(energy, (heavy*(1-np.exp(1j*round_phase))).real)
back_field = recover(back_positions)[0]
drift = refractive * thickness * np.ptp(back_positions) / hbar_c
drift_prediction = -drift / (pi * (len(back_positions) - 1))
assert abs(back_field / recovered - 1 - drift_prediction) < 0.005
partial = heavy - spectrum(0.9 * field)
partial_field = recover(extrema(energy, partial.real))[0]
harmonic = 2 / (1 / field + 1 / (0.9 * field))
assert abs(partial_field / harmonic - 1) < 0.03
gap_field = recover(found, assumed_gap=gap + 0.010)[0]
mass_field = recover(found, assumed_mass=1.05 * mu)[0]


# Semiclassical phase for a nonparabolic conduction band.
def pair_energy(k, nonparabolicity):
    a = kinetic * k**2 / m_e
    conduction = 2 * a / (1 + np.sqrt(1 + 4 * nonparabolicity * a))
    return conduction + kinetic * k**2 / m_hh


def orbit_phase(e, nonparabolicity):
    k0 = brentq(lambda k: pair_energy(k, nonparabolicity) - e, 0, 3)
    return 2 / field * quad(
        lambda k: e - pair_energy(k, nonparabolicity), 0, k0)[0]


def orbit_position(n, nonparabolicity):
    return brentq(lambda e: orbit_phase(e, nonparabolicity)
                  - pi * (n - 0.5), 0.005, 0.6)


parabolic_8 = theta * (3 * pi * 7.5 / 4)**(2 / 3)
assert abs(orbit_position(8, 0) - parabolic_8) < 1e-7
k_grid = np.arange(0, 3.2, 0.0005)
action = cumulative_trapezoid(pair_energy(k_grid, alpha), k_grid, initial=0)
cutoff = np.exp(-(k_grid / 1.9)**8)


def contact_amplitude(e):
    return np.trapezoid(np.cos((e*k_grid-action)/field)*cutoff, k_grid) \
        if hasattr(np, "trapezoid") else \
        np.trapz(np.cos((e*k_grid-action)/field)*cutoff, k_grid)


quantum_8 = brentq(contact_amplitude, orbit_position(7.5, alpha),
                   orbit_position(8.5, alpha))
quantum_index = orbit_phase(quantum_8, alpha) / pi + 0.5
assert abs(quantum_index - 8) < 0.01
bent_positions = gap + np.array([
    orbit_position(n, alpha) for n in range(2, 9)])
bent_field = recover(bent_positions)[0]

# Rough Coulomb phase drift and electrostatic or tunnelling limits.
coulomb = sc.e / (4 * pi * sc.epsilon_0 * eps_r) * 1e9


def coulomb_phase(e):
    turning = e / field
    short = np.sqrt(kinetic / mu / e)
    return coulomb / np.sqrt(kinetic / mu) * quad(
        lambda s: 1 / (s * np.sqrt(e - field * s)), short, turning)[0]


coulomb_phases = [coulomb_phase(e - gap) for e in (found[0], found[-1])]
coulomb_percent = -100 * (coulomb_phases[1]-coulomb_phases[0])/(6*pi)
permittivity = eps_r * sc.epsilon_0
residual_density, donor_density, breakdown = 1e15, 1e18, 0.4
field_variation = (sc.e*residual_density*1e6*thickness*1e-9
                   / permittivity / 1e8)
donor_drop = permittivity*(field*1e9)**2/(2*sc.e*donor_density*1e6)
tunnel_exponent = 4*gap**1.5/(3*field*np.sqrt(kinetic/mu_lh))
exciton_radius = (4*pi*permittivity*sc.hbar**2
                  / (mu*sc.m_e*sc.e**2) * 1e9)
exciton_energy = coulomb / (2 * exciton_radius)

print("Rough GaAs contact parameters, temperature 300 K")
print(f"Gap {gap:.3f} eV; broadening {gamma:.3f} eV")
print(f"Masses e, hh, lh: {m_e:.3f}, {m_hh:.3f}, {m_lh:.3f} m0")
print(f"Reduced masses hh, lh: {mu:.5f}, {mu_lh:.5f} m0")
print(f"Input field {10*field:.5f} MV/cm; layer {thickness:.1f} nm")
print(f"Electro-optic energy {theta:.6f} eV")
print(f"Nonparabolicity {alpha:.2f} 1/eV; refractive index {refractive:.2f}")
print(f"Relative permittivity {eps_r:.2f}")
print("Contact-density errors at F, 2F:",
      f"{density_errors[0]:.2e}, {density_errors[1]:.2e} (scaled)")
print("Field-induced changes at F, 2F:",
      f"{oscillation_sizes[0]:.4f}, {oscillation_sizes[1]:.4f} (scaled)")
print(f"Largest causal-partner error {max(kk_errors):.2e} (scaled)")
print(f"Complex asymptotic relative error {100*asymptotic_error:.2f} %")
print("n; exact x; asymptotic x (real response, dimensionless)")
for n in (1, 2, 4, 8):
    print(f"{n}; {zeros[n-1]:.5f}; {(3*pi*(n-0.5)/4)**(2/3):.5f}")
print("n; spectrum E (eV); asymptotic E (eV); (E-Eg)^1.5 (eV^1.5)")
for n, e in enumerate(found, 2):
    leading = gap + theta * (3 * pi * (n - 0.5) / 4)**(2 / 3)
    print(f"{n}; {e:.5f}; {leading:.5f}; {(e-gap)**1.5:.6f}")
print(f"Indexed slope {slope:.7f} eV^1.5; index offset {index_offset:.4f}")
print(f"Recovered contact field {10*recovered:.5f} MV/cm")
print(f"Recovered field {recovered*1e9:.4e} V/m")
print(f"Recovery error {percent(recovered):+.2f} %")
print(f"Undoped-layer potential drop {recovered*thickness:.4f} V")
print(f"Field error with optical phase 0.7 rad {percent(phase_field):+.2f} %")
print(f"Field error with light holes {percent(mixed_field):+.2f} %")
print(f"Field error with back-edge reflection {percent(back_field):+.2f} %")
print(f"Back-edge drift prediction {100*drift_prediction:+.2f} %")
print(f"Modulation F to 0.9F: inferred {10*partial_field:.5f} MV/cm")
print(f"Harmonic mean of these fields {10*harmonic:.5f} MV/cm")
print(f"Field error, gap assumed 10 meV high {percent(gap_field):+.2f} %")
print(f"Field error, mass assumed 5 % high {percent(mass_field):+.2f} %")
print(f"Field error from nonparabolicity {percent(bent_field):+.2f} %")
print(f"Nonparabolic quantum zero: phase index {quantum_index:.5f}")
print("Rough Coulomb phases, first and last:",
      f"{coulomb_phases[0]:.3f}, {coulomb_phases[1]:.3f} rad")
print(f"Coulomb slope bias, near zero only for this short-distance cutoff (about plus one percent at half, minus one at double): {coulomb_percent:+.2f} %")
print(f"Exciton binding {1000*exciton_energy:.2f} meV;",
      f"field drop over its radius {1000*field*exciton_radius:.1f} meV")
print(f"Largest orbit extent {(found[-1]-gap)/field:.2f} nm")
print(f"Residual doping {residual_density:.1e} cm^-3:",
      f"field variation {field_variation:.5f} MV/cm")
print(f"n+ doping {donor_density:.1e} cm^-3: depletion-formula drop (neglects free electrons, so well below the real drop) {donor_drop:.4f} V")
print(f"Rough breakdown field {breakdown:.2f} MV/cm;",
      f"input/breakdown {10*field/breakdown:.3f}")
print(f"Interband tunnelling exponent, light hole {tunnel_exponent:.1f}")
print("ALL CHECKS PASSED")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 77, in <module>
    assert max(kk_errors) < 5e-4
           ^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program, not the physics. `field_function` negated x+0j and so gave SciPy's complex Airy routine a negative-zero imaginary part on its branch line: tracing the branches shows that the absorptive part then survives but the real part changes sign, so the density test passed and the causal test failed. Real arguments now use the real Airy functions, and a new check compares them with the complex functions just above the real axis; the causal test and every tolerance are unchanged. The rough Coulomb integral is also rewritten by a change of variable that removes its endpoint singularity, without changing the quantity.

Repair:

```diff
@@ -27,5 +27,8 @@
 
 def field_function(w):
-    a, ap, b, bp = airy(-w)
+    w = np.asarray(w, dtype=complex)
+    # Real arguments avoid a negative-zero imaginary part on the branch line.
+    argument = -w.real if np.all(w.imag == 0) else -w
+    a, ap, b, bp = airy(argument)
     return ap * (bp + 1j * ap) + w * a * (b + 1j * a)
 
@@ -42,4 +45,9 @@
     return x[i] + shift * (x[1] - x[0])
 
+
+# The broadened function must join the real-axis function continuously.
+axis_points = np.array([-3.0, 0.5, 1.0, 2.5, 4.0, 20.0])
+axis_jump = field_function(axis_points + 1e-9j) - field_function(axis_points)
+assert np.max(abs(axis_jump)) < 1e-7
 
 # Contact density from diagonalization, at two fields, against Airy formula.
@@ -62,5 +70,5 @@
     x = energies / th
     samples = x[:, None] + np.sqrt(2) * 0.3 * nodes
-    formula = field_function(samples + 0j).imag @ weights / np.sqrt(pi)
+    formula = field_function(samples).imag @ weights / np.sqrt(pi)
     density_errors.append(np.max(abs(summed * th / f - formula)))
     oscillation_sizes.append(np.max(abs(formula - np.sqrt(x) / pi)))
@@ -167,7 +175,6 @@
 
 def contact_amplitude(e):
-    return np.trapezoid(np.cos((e*k_grid-action)/field)*cutoff, k_grid) \
-        if hasattr(np, "trapezoid") else \
-        np.trapz(np.cos((e*k_grid-action)/field)*cutoff, k_grid)
+    values = np.cos((e * k_grid - action) / field) * cutoff
+    return (np.sum(values) - 0.5 * (values[0] + values[-1])) * 0.0005
 
 
@@ -185,8 +192,10 @@
 
 def coulomb_phase(e):
+    # Distance s = turning*(1-u^2) removes the turning-point singularity.
     turning = e / field
     short = np.sqrt(kinetic / mu / e)
-    return coulomb / np.sqrt(kinetic / mu) * quad(
-        lambda s: 1 / (s * np.sqrt(e - field * s)), short, turning)[0]
+    u_max = np.sqrt(1 - short / turning)
+    return coulomb / np.sqrt(kinetic / mu * e) * quad(
+        lambda u: 2 / (1 - u**2), 0, u_max)[0]
 
 
```

The mended program passes:

```
Rough GaAs contact parameters, temperature 300 K
Gap 1.420 eV; broadening 0.010 eV
Masses e, hh, lh: 0.067, 0.350, 0.090 m0
Reduced masses hh, lh: 0.05624, 0.03841 m0
Input field 0.09000 MV/cm; layer 80.0 nm
Electro-optic energy 0.038001 eV
Nonparabolicity 0.60 1/eV; refractive index 3.60
Relative permittivity 12.90
Contact-density errors at F, 2F: 1.02e-04, 9.02e-05 (scaled)
Field-induced changes at F, 2F: 0.0284, 0.0285 (scaled)
Largest causal-partner error 1.57e-06 (scaled)
Complex asymptotic relative error 4.82 %
n; exact x; asymptotic x (real response, dimensionless)
1; 1.17371; 1.11546
2; 2.33811; 2.32025
4; 4.08795; 4.08181
8; 6.78671; 6.78445
n; spectrum E (eV); asymptotic E (eV); (E-Eg)^1.5 (eV^1.5)
2; 1.50967; 1.50817; 0.026852
3; 1.54474; 1.54395; 0.044058
4; 1.57571; 1.57511; 0.061442
5; 1.60384; 1.60341; 0.078827
6; 1.63002; 1.62966; 0.096251
7; 1.65466; 1.65436; 0.113672
8; 1.67808; 1.67782; 0.131110
Indexed slope 0.0173860 eV^1.5; index offset 0.4626
Recovered contact field 0.08965 MV/cm
Recovered field 8.9646e+06 V/m
Recovery error -0.39 %
Undoped-layer potential drop 0.7172 V
Field error with optical phase 0.7 rad -0.37 %
Field error with light holes -2.56 %
Field error with back-edge reflection -1.73 %
Back-edge drift prediction -1.32 %
Modulation F to 0.9F: inferred 0.08551 MV/cm
Harmonic mean of these fields 0.08526 MV/cm
Field error, gap assumed 10 meV high -3.36 %
Field error, mass assumed 5 % high +2.07 %
Field error from nonparabolicity -3.46 %
Nonparabolic quantum zero: phase index 8.00327
Rough Coulomb phases, first and last: 1.141, 1.129 rad
Coulomb slope bias, near zero only for this short-distance cutoff (about plus one percent at half, minus one at double): +0.06 %
Exciton binding 4.60 meV; field drop over its radius 109.3 meV
Largest orbit extent 28.68 nm
Residual doping 1.0e+15 cm^-3: field variation 0.00112 MV/cm
n+ doping 1.0e+18 cm^-3: depletion-formula drop (neglects free electrons, so well below the real drop) 0.0289 V
Rough breakdown field 0.40 MV/cm; input/breakdown 0.225
Interband tunnelling exponent, light hole 251.7
ALL CHECKS PASSED
```
